# PW91 and PBE are not interchangeable: surface energy and weak binding: test program

```python
"""PW91 and PBE are different functionals: test of their enhancement factors
and of two energies that depend on them.
Claims: (a) for s -> 0 the s^2 coefficient of F_xc is 0 in PBE and
-(nu pi^2/3) C_xc(rs) in PW91; (b) for s -> infinity F_x(PW91) ~ (0.2743/0.004)/s^2;
(c) the xc surface energy of jellium and the binding of the HF dimer change.
n: density, g: |grad n|, s = g/(2 kF n), kF = (3 pi^2 n)^(1/3), rs: Wigner-Seitz
radius. Hartree atomic units inside; all densities are spin-unpolarized."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, dft

PI = np.pi
HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
SURF = 1000 * HARTREE / BOHR**2            # hartree/bohr^2 -> mJ/m^2
KJMOL = HARTREE * const.N_A / 1000         # hartree -> kJ/mol
NAMES = {"PBE": "GGA_X_PBE,GGA_C_PBE", "PW91": "GGA_X_PW91,GGA_C_PW91"}
NU = 16 / PI * (3 * PI**2) ** (1 / 3)
BETA_PBE = 0.06672455060314922
MU, KAPPA = BETA_PBE * PI**2 / 3, 0.804
C_X, C_C0, ALPHA = -0.001667, 0.004235, 0.09


def c_xc(rs, cubic=0.07389):
    """Gradient coefficient of exchange plus correlation used inside PW91."""
    return 1e-3 * (2.568 + 23.266 * rs + 0.007389 * rs**2) / (
        1 + 8.723 * rs + 0.472 * rs**2 + cubic * rs**3)


def fx(s, name):
    if name == "LDA":
        return np.ones_like(s)
    if name == "PBE":
        return 1 + KAPPA - KAPPA / (1 + MU * s**2 / KAPPA)
    common = 1 + 0.19645 * s * np.arcsinh(7.7956 * s)
    top = common + (0.2743 - 0.1508 * np.exp(-100 * s**2)) * s**2
    return top / (common + 0.004 * s**4)


def eps_c_uniform(rs):
    a = 0.031091
    q = 7.5957 * rs**0.5 + 3.5876 * rs + 1.6382 * rs**1.5 + 0.49294 * rs**2
    return -2 * a * (1 + 0.21370 * rs) * np.log(1 + 1 / (2 * a * q))


def reduced_gradient(n, g):
    return np.minimum(g / (2 * (3 * PI**2 * n) ** (1 / 3) * n), 1e6)


def energies(n, g, name):
    """Exchange and correlation energy per electron."""
    kf = (3 * PI**2 * n) ** (1 / 3)
    rs = (3 / (4 * PI * n)) ** (1 / 3)
    s = reduced_gradient(n, g)
    ex = -3 * kf / (4 * PI) * fx(s, name)
    ec = eps_c_uniform(rs)
    if name == "LDA":
        return ex, ec
    t2 = s**2 * PI * kf / 4
    if name == "PBE":
        beta, gamma = BETA_PBE, (1 - np.log(2)) / PI**2
    else:
        beta = NU * C_C0
        gamma = beta**2 / (2 * ALPHA)
    a_t2 = beta / gamma / np.expm1(-ec / gamma) * t2
    h = gamma * np.log(1 + beta / gamma * t2 * (1 + a_t2) / (1 + a_t2 + a_t2**2))
    if name == "PW91":
        h = h + NU * (c_xc(rs) - C_X - C_C0 - 3 * C_X / 7) * t2 * np.exp(-100 * s**2)
    return ex, ec + h


def libxc_energy(n, g, code):
    zero = np.zeros_like(n)
    return dft.libxc.eval_xc(code, np.array([n, g, zero, zero]), spin=0, deriv=1)[0]


def density_gradient(rs, s):
    n = 3 / (4 * PI * rs**3) + 0 * s
    return n, 2 * (3 * PI**2 * n) ** (1 / 3) * n * s


def uniform_exchange(n):
    return -3 * (3 * PI**2 * n) ** (1 / 3) / (4 * PI)


# ---- hand-written functionals against libxc, and the two limits in s ----
s_test = np.array([0.02, 0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 3.0, 5.0, 8.0])
worst = 0.0
for rs in (0.5, 2.0, 5.0):
    n, g = density_gradient(rs, s_test)
    for name, code in NAMES.items():
        dev = (sum(energies(n, g, name)) - libxc_energy(n, g, code)) / uniform_exchange(n)
        worst = max(worst, np.abs(dev).max())
assert worst < 1e-4, worst      # room for differently coded published constants

slope, slope_libxc = {}, {}
for rs in (2.0, 5.0):
    s_small = np.array([0.0, 0.001])
    n, g = density_gradient(rs, s_small)
    s_lib = np.array([0.0, 0.003])
    n_lib, g_lib = density_gradient(rs, s_lib)
    for name, code in NAMES.items():
        f = sum(energies(n, g, name)) / uniform_exchange(n)
        slope[name, rs] = (f[1] - f[0]) / s_small[1] ** 2
        f = libxc_energy(n_lib, g_lib, code) / uniform_exchange(n_lib)
        slope_libxc[name, rs] = (f[1] - f[0]) / s_lib[1] ** 2
    law = -NU * PI**2 / 3 * c_xc(rs)
    assert abs(slope["PBE", rs]) < 5e-4, slope
    assert abs(slope["PW91", rs] - law) < 5e-4, (slope, law)
    assert abs(slope_libxc["PBE", rs]) < 2e-3, slope_libxc
    # a deviation of 1e-4 in F_xc at s=0.1 permits about 0.027 in this coefficient
    assert abs(slope_libxc["PW91", rs] - law) < 0.03, (slope_libxc, law)
n, g = density_gradient(2.0, np.array([1000.0]))
fx_far = libxc_energy(n, g, "GGA_X_PW91,") / uniform_exchange(n)
tail = fx_far[0] * 1000.0**2
assert abs(tail / (0.2743 / 0.004) - 1) < 0.02   # next term is of order ln(s)/s
crossing = brentq(lambda s: fx(s, "PW91") - fx(s, "PBE"), 2, 6)

print("largest F_xc deviation from libxc: %.1e" % worst)
print("s^2 coefficient of F_xc, rs=2 bohr: PBE %.4f, PW91 %.4f"
      % (slope["PBE", 2.0], slope["PW91", 2.0]))
print("PW91 coefficient from formula, rs=2 bohr: %.4f" % (-NU * PI**2 / 3 * c_xc(2.0)))
for rs in (2.0, 5.0):
    found = -slope_libxc["PW91", rs] / (NU * PI**2 / 3)
    print("1000*C_xc, rs=%.0f: libxc %.3f, formula %.3f, without cubic term %.3f" % (
        rs, 1000 * found, 1000 * c_xc(rs), 1000 * c_xc(rs, 0.0)))
print("F_x(PW91)*s^2 at s=1000: %.2f; limit %.2f" % (tail, 0.2743 / 0.004))
print("last crossing of the F_x curves at s = %.3f" % crossing)
s_show = np.array([0.05, 0.1, 0.5, 1.0, 2.0, 3.0, 5.0, 10.0])
n, g = density_gradient(2.0, s_show)
f_show = {k: sum(energies(n, g, k)) / uniform_exchange(n) for k in NAMES}
for j, s in enumerate(s_show):
    print("s=%5.2f F_x PBE %.4f PW91 %.4f; F_xc(rs=2) PBE %.4f PW91 %.4f" % (
        s, fx(s, "PBE"), fx(s, "PW91"), f_show["PBE"][j], f_show["PW91"][j]))


def difference_by_s(n, g, weight):
    """Integral of n*(eps_PW91 - eps_PBE), split by smooth windows in s."""
    s = reduced_gradient(n, g)
    low = [1 / (1 + (s / border) ** 8) for border in (0.2, 1.0, 3.0)]
    window = np.array([low[0], low[1] - low[0], low[2] - low[1], 1 - low[2]])
    diff = sum(energies(n, g, "PW91")) - sum(energies(n, g, "PBE"))
    return window @ (weight * n * diff)


# ---- self-consistent LDA jellium slab in a sine basis, Newton iteration ----
def jellium_slab(n_bulk, n_inside, n_vacuum, h):
    size = n_inside + 2 * n_vacuum
    idx = np.arange(1, size + 1)
    phase = PI * np.outer(idx, idx) / (size + 1)
    norm = np.sqrt(2 / (size + 1))
    sine = norm * np.sin(phase)
    k = PI * idx / ((size + 1) * h)
    kinetic = (sine * (k**2 / 2)) @ sine
    coulomb = 4 * PI * (sine / k**2) @ sine
    background = np.zeros(size)
    background[n_vacuum:n_vacuum + n_inside] = n_bulk
    charge = background.sum() * h
    z = (idx - (size + 1) / 2) * h
    n = 1 / (1 + np.exp((np.abs(z) - n_inside * h / 2) / 0.7))
    n *= charge / (n.sum() * h)

    def lda(dens):
        out = dft.libxc.eval_xc("LDA_X,LDA_C_PW", dens, spin=0, deriv=2)
        return np.ravel(out[1][0]), np.ravel(out[2][0])

    v = coulomb @ (n - background) + lda(n)[0]
    for _ in range(60):
        e, c = np.linalg.eigh(kinetic + np.diag(v))
        filled = 1
        while (PI * charge + e[:filled].sum()) / filled > e[filled]:
            filled += 1
        fermi = (PI * charge + e[:filled].sum()) / filled
        occ = (fermi - e[:filled]) / PI          # electrons per area in a subband
        square = c[:, :filled] ** 2
        n = square @ occ / h
        vxc, fxc = lda(n)
        v_es = coulomb @ (n - background)
        residual = v_es + vxc - v
        error = np.abs(residual).max()
        if error < 1e-8:
            break
        chi = (np.outer(square.sum(1), square.mean(1)) - square @ square.T) / (PI * h)
        for a in range(filled):
            gap = e[a] - e
            gap[a] = np.inf
            pair = c[:, a:a + 1] * c
            chi += 2 * occ[a] / h * (pair / gap) @ pair.T
        jacobian = np.eye(size) - (coulomb + np.diag(fxc)) @ chi
        step = np.linalg.solve(jacobian, residual)
        v = v + step * min(1.0, 0.3 / np.abs(step).max())
    assert error < 1e-6, error
    slope_n = norm * np.cos(phase) @ (k * (sine @ n))
    edge = 0.5 * (v_es[n_vacuum - 1] + v_es[n_vacuum])
    centre = v_es[np.abs(z) < PI / (2 * (3 * PI**2 * n_bulk) ** (1 / 3))].mean()
    return n, np.abs(slope_n), edge - centre, filled


RS = 2.0
n_bulk = 3 / (4 * PI * RS**3)


def uniform_energy(dens):
    return 0.3 * (3 * PI**2 * dens) ** (2 / 3) + sum(energies(dens, 0 * dens, "LDA"))


dn = 1e-4 * n_bulk
sum_rule = n_bulk * (uniform_energy(n_bulk + dn) - uniform_energy(n_bulk - dn)) / (2 * dn)
slabs = []
for n_inside, n_vacuum, h in ((131, 60, 0.2), (246, 75, 0.16)):
    n, g, barrier, filled = jellium_slab(n_bulk, n_inside, n_vacuum, h)
    n = np.maximum(n, 1e-14)
    bulk = energies(n_bulk, 0.0, "LDA")
    sigma = {name: np.array([0.5 * h * SURF * np.sum(n * (part - ref))
                             for part, ref in zip(energies(n, g, name), bulk)])
             for name in ("LDA", "PBE", "PW91")}
    parts = difference_by_s(n, g, 0.5 * h * SURF)
    slabs.append((n_inside * h, filled, barrier, sigma, parts))
change = [s[3]["PW91"].sum() - s[3]["PBE"].sum() for s in slabs]
assert abs(change[0] - change[1]) < 0.1 * abs(change[1]), change
assert abs(change[1]) > 10, change
# the sum rule is exact for a half-space; a finite slab leaves a size effect
assert abs(slabs[1][2] - sum_rule) < 0.01, (slabs[1][2], sum_rule)
# the same surface difference with libxc's own coding of both functionals
sigma_libxc = {}
for name, code in NAMES.items():
    ref = libxc_energy(np.array([n_bulk]), np.array([0.0]), code)[0]
    sigma_libxc[name] = 0.5 * h * SURF * np.sum(n * (libxc_energy(n, g, code) - ref))
change_libxc = sigma_libxc["PW91"] - sigma_libxc["PBE"]
assert abs(change_libxc - change[1]) < 2, (change_libxc, change[1])

width, filled, barrier, sigma, parts = slabs[1]
print("jellium: rs %.1f bohr, density %.5f bohr^-3" % (RS, n_bulk))
print("slab width %.2f bohr, occupied subbands %d" % (width, filled))
print("edge-bulk potential %.4f hartree; sum rule %.4f hartree" % (barrier, sum_rule))
for name in ("LDA", "PBE", "PW91"):
    print("%-4s surface energy: x %.1f, c %.1f, xc %.1f mJ/m^2" % (
        name, sigma[name][0], sigma[name][1], sigma[name].sum()))
split = sigma["PW91"] - sigma["PBE"]
print("PW91-PBE surface: x %.1f, c %.1f, xc %.1f mJ/m^2" % (split[0], split[1], change[1]))
print("same xc difference, slab of %.1f bohr: %.1f mJ/m^2" % (slabs[0][0], change[0]))
print("same xc difference with libxc functionals: %.1f mJ/m^2" % change_libxc)
LABELS = ("s below 0.2", "s 0.2 to 1", "s 1 to 3", "s above 3")
for label, value in zip(LABELS, parts):
    print("surface difference from %s: %.2f mJ/m^2" % (label, value))

# ---- HF dimer at a fixed geometry, counterpoise-corrected ----
R_FH, R_FF, ANGLE = 0.93, 2.75, 115.0
turn = np.radians(180 - ANGLE)
places = [("F", (0, 0, 0)), ("H", (R_FH, 0, 0)), ("F", (R_FF, 0, 0)),
          ("H", (R_FF + R_FH * np.cos(turn), R_FH * np.sin(turn), 0))]


def molecule(real_atoms):
    atoms = [(sym if i in real_atoms else "ghost-" + sym, xyz)
             for i, (sym, xyz) in enumerate(places)]
    return gto.M(atom=atoms, basis="aug-cc-pvdz", unit="Angstrom", verbose=0)


systems = [molecule((0, 1, 2, 3)), molecule((0, 1)), molecule((2, 3))]
signs = (1, -1, -1)


def make_grid(shape):
    grid = dft.gen_grid.Grids(systems[0])
    grid.atom_grid = shape
    grid.build(with_non0tab=True)
    return grid


scf_grid = make_grid((50, 194))
interaction = {"PBE": 0.0, "PW91": 0.0}
pbe_matrices = []
for mol, sign in zip(systems, signs):
    guess = None
    for name in ("PBE", "PW91"):
        mf = dft.RKS(mol)
        mf.xc = NAMES[name]
        mf.grids = scf_grid
        mf.conv_tol = 1e-8
        energy = mf.kernel(dm0=guess)
        assert mf.converged
        interaction[name] += sign * energy * KJMOL
        if name == "PBE":
            guess = np.asarray(mf.make_rdm1())
            pbe_matrices.append(guess)


def frozen_difference(shape):
    """PW91-PBE change of the binding energy on PBE densities, split by s."""
    grid = make_grid(shape)
    ao = dft.numint.eval_ao(systems[0], grid.coords, deriv=1)
    total = np.zeros(4)
    for mol, dm, sign in zip(systems, pbe_matrices, signs):
        rho = dft.numint.eval_rho(mol, ao, dm, xctype="GGA")
        keep = rho[0] > 1e-10
        g = np.sqrt((rho[1:4, keep] ** 2).sum(0))
        total -= sign * KJMOL * difference_by_s(rho[0, keep], g, grid.weights[keep])
    return total


coarse, fine = frozen_difference((60, 302)), frozen_difference((80, 434))
binding = {name: -value for name, value in interaction.items()}
shift = binding["PW91"] - binding["PBE"]
assert np.abs(coarse - fine).max() < 0.1, (coarse, fine)
# first-order estimate: the neglected density relaxation is of second order
assert abs(fine.sum() - shift) < 0.15, (fine.sum(), shift)
assert abs(shift) > 0.2, shift

print("HF dimer: F-H %.2f, F...F %.2f angstrom, angle %.0f deg" % (R_FH, R_FF, ANGLE))
print("binding energy: PBE %.2f, PW91 %.2f kJ/mol" % (binding["PBE"], binding["PW91"]))
print("PW91-PBE binding, self-consistent: %.3f kJ/mol = %.2f meV"
      % (shift, shift / KJMOL * HARTREE / const.e * 1000))
print("PW91-PBE binding on PBE densities: %.3f kJ/mol" % fine.sum())
for label, value in zip(LABELS, fine):
    print("binding difference from %s: %.3f kJ/mol" % (label, value))
print("largest grid change of these parts: %.4f kJ/mol" % np.abs(coarse - fine).max())
print("PASS")
```

Running it gives:

```
largest F_xc deviation from libxc: 5.7e-05
s^2 coefficient of F_xc, rs=2 bohr: PBE 0.0000, PW91 -0.1216
PW91 coefficient from formula, rs=2 bohr: -0.1217
1000*C_xc, rs=2: libxc 2.412, formula 2.348, without cubic term 2.416
1000*C_xc, rs=5: libxc 2.107, formula 1.814, without cubic term 2.111
F_x(PW91)*s^2 at s=1000: 69.05; limit 68.57
last crossing of the F_x curves at s = 3.789
s= 0.05 F_x PBE 1.0005 PW91 1.0004; F_xc(rs=2) PBE 1.1954 PW91 1.1952
s= 0.10 F_x PBE 1.0022 PW91 1.0022; F_xc(rs=2) PBE 1.1954 PW91 1.1953
s= 0.50 F_x PBE 1.0514 PW91 1.0568; F_xc(rs=2) PBE 1.2012 PW91 1.2081
s= 1.00 F_x PBE 1.1724 PW91 1.1750; F_xc(rs=2) PBE 1.2499 PW91 1.2582
s= 2.00 F_x PBE 1.4197 PW91 1.4277; F_xc(rs=2) PBE 1.4352 PW91 1.4469
s= 3.00 F_x PBE 1.5714 PW91 1.5973; F_xc(rs=2) PBE 1.5755 PW91 1.6026
s= 5.00 F_x PBE 1.7013 PW91 1.5602; F_xc(rs=2) PBE 1.7019 PW91 1.5610
s=10.00 F_x PBE 1.7756 PW91 0.7531; F_xc(rs=2) PBE 1.7756 PW91 0.7532
jellium: rs 2.0 bohr, density 0.02984 bohr^-3
slab width 39.36 bohr, occupied subbands 13
edge-bulk potential 0.1009 hartree; sum rule 0.1011 hartree
LDA  surface energy: x 3030.7, c 316.7, xc 3347.4 mJ/m^2
PBE  surface energy: x 2429.7, c 827.3, xc 3257.0 mJ/m^2
PW91 surface energy: x 2394.6, c 814.4, xc 3209.0 mJ/m^2
PW91-PBE surface: x -35.0, c -12.9, xc -48.0 mJ/m^2
same xc difference, slab of 26.2 bohr: -48.0 mJ/m^2
same xc difference with libxc functionals: -47.9 mJ/m^2
surface difference from s below 0.2: -1.71 mJ/m^2
surface difference from s 0.2 to 1: -40.52 mJ/m^2
surface difference from s 1 to 3: -6.43 mJ/m^2
surface difference from s above 3: 0.67 mJ/m^2
HF dimer: F-H 0.93, F...F 2.75 angstrom, angle 115 deg
binding energy: PBE 19.06, PW91 20.51 kJ/mol
PW91-PBE binding, self-consistent: 1.456 kJ/mol = 15.09 meV
PW91-PBE binding on PBE densities: 1.464 kJ/mol
binding difference from s below 0.2: 0.003 kJ/mol
binding difference from s 0.2 to 1: 0.554 kJ/mol
binding difference from s 1 to 3: -0.221 kJ/mol
binding difference from s above 3: 1.128 kJ/mol
largest grid change of these parts: 0.0007 kJ/mol
PASS
```
